# Hop Length from the High-Field Slope of a Trap-Hopping Current: test program

```python
# Result under test: for nearest-neighbour hopping over a barrier whose maximum
# is midway between traps, d(ln J)/dF -> e a/(2 k T) at high field, so that
# a = 2 k T slope/e.  J: current density, F: field in the high-k layer,
# a: hop length along the field, T: temperature, k: Boltzmann constant.
# Internal units: eV, nm, V/nm (1 MV/cm = 0.1 V/nm); e F a is then F*a in eV.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq

MV_CM = 0.1
temperature = 300.0
kT = const.k * temperature / const.e
slope_cm_MV = 1.93
slope = slope_cm_MV / MV_CM              # nm/V
hop = 2 * kT * slope                     # nm
F_low, F_mid, F_high = 1.5 * MV_CM, 1.75 * MV_CM, 2.0 * MV_CM
barrier = 0.5                            # eV, rough
reorganization = 4 * barrier             # eV
trap_depth = 1.5                         # eV, rough
mass_ratio = 0.2                         # rough


def log_slope(current, field, step=1e-4):
    return (np.log(current(field + step))
            - np.log(current(field - step))) / (2 * step)


def tilted_barriers(field, a, peak):
    """Forward and backward barriers found by search on a tilted potential."""
    x = np.linspace(0, a, 20001)
    energy = barrier * np.interp(x, [0, peak * a, a], [0, 1, 0]) - field * x
    return energy.max() - energy[0], energy.max() - energy[-1]


def packet_velocity(field, a, peak):
    """Drift velocity of a packet on a trap chain, from the rate equations."""
    up, down = tilted_barriers(field, a, peak)
    forward = np.exp((barrier - up) / kT)
    backward = np.exp((barrier - down) / kT)
    sites, start = 81, 25
    rates = np.diag(np.full(sites - 1, forward), -1)
    rates += np.diag(np.full(sites - 1, backward), 1)
    rates -= np.diag(rates.sum(axis=0))
    time = 10 / forward
    population = expm(rates * time)[:, start]
    return a * (population @ np.arange(sites) - start) / time


def slope_formula(field, a, peak):
    return a / kT * (peak + 1 / np.expm1(field * a / kT))


# Packet drift against the derived slope, central and off-centre barriers.
for peak in (0.3, 0.5, 0.7):
    for field in (0.02, 0.08, F_mid):
        measured = log_slope(lambda f: packet_velocity(f, hop, peak), field)
        assert abs(measured / slope_formula(field, hop, peak) - 1) < 1e-4

# Treat two simulated currents as data and infer the hop length from them.
current_ratio = (packet_velocity(F_high, hop, 0.5)
                 / packet_velocity(F_low, hop, 0.5))
two_point_hop = 2 * kT * np.log(current_ratio) / (F_high - F_low)
assert 0 < two_point_hop / hop - 1 < 0.01


def finite_field_hop(field):
    """Hop length that gives the stated slope at a finite field."""
    y = brentq(lambda v: v / np.tanh(v) - slope * field, 1e-6, 50)
    return 2 * kT * y / field


for field in (F_low, F_mid, F_high):
    simulated = log_slope(
        lambda f: packet_velocity(f, finite_field_hop(field), 0.5), field)
    assert abs(simulated / slope - 1) < 1e-4


def crossing_barrier(drop):
    """Lattice barrier at the crossing of two equal parabolas."""
    q = brentq(lambda u: reorganization * (u**2 - (u - 1)**2) + drop,
               -2, 2, xtol=1e-14)
    return reorganization * q**2, q


def lattice_current(drop):
    return (np.exp((barrier - crossing_barrier(drop)[0]) / kT)
            - np.exp((barrier - crossing_barrier(-drop)[0]) / kT))


def lattice_slope(field, a):
    return a / (2 * kT) * (1 / np.tanh(field * a / (2 * kT))
                           - field * a / reorganization)


assert abs(crossing_barrier(0.0)[0] - barrier) < 1e-12
for field in (0.05, F_mid, 0.4):
    measured = log_slope(lambda f: lattice_current(f * hop), field)
    assert abs(measured / lattice_slope(field, hop) - 1) < 1e-4
lattice_hop = brentq(lambda a: lattice_slope(F_mid, a) - slope, 0.5, 2.5)

# Longer hops along the same line, with a purely exponential tunnelling penalty.
# Coupling between traps in a three-dimensional film falls faster with distance,
# so this sum overstates the longer hops along the line.  The trap depth is
# taken at the lattice crossing, relative to the band edge midway along the hop.
decay = np.sqrt(2 * mass_ratio * const.m_e * trap_depth * const.e)
decay *= 1e-9 / const.hbar               # 1/nm


def hop_share(field, n):
    return n * np.exp(-2 * decay * (n - 1) * hop) * lattice_current(
        n * field * hop)


def many_hop_current(field, longest):
    return sum(hop_share(field, n) for n in range(1, longest + 1))


many_slope = log_slope(lambda f: many_hop_current(f, 6), F_mid)
longer_slope = log_slope(lambda f: many_hop_current(f, 8), F_mid)
assert abs(many_slope / longer_slope - 1) < 1e-3
long_fraction = 1 - hop_share(F_mid, 1) / many_hop_current(F_mid, 6)

# Rigid electronic barrier: tunnelling through it against climbing over it.


def rigid_wave_decay(x):
    energy = barrier * (1 - abs(2 * x / hop - 1)) - F_mid * x
    return np.sqrt(2 * mass_ratio * const.m_e * const.e
                   * max(energy, 0.0)) * 1e-9 / const.hbar


exit_point = brentq(lambda x: barrier * (2 - 2 * x / hop) - F_mid * x,
                    hop / 2, hop)
action = quad(rigid_wave_decay, 0, exit_point, points=[hop / 2])[0]
tunnel_factor = np.exp(-2 * action)
climb_factor = np.exp(-tilted_barriers(F_mid, hop, 0.5)[0] / kT)
assert tunnel_factor > 1000 * climb_factor

# Two dielectric layers in series: continuity of displacement, total voltage.
t_high, t_ox, eps_high, eps_ox = 5.0, 1.0, 20.0, 3.9
fields = np.linalg.solve([[t_high, t_ox], [eps_high, -eps_ox]],
                         [t_high + t_ox, 0.0])
field_ratio = fields[0]                  # high-k field / average field
series_formula = (t_high + t_ox) / (t_high + t_ox * eps_high / eps_ox)
assert abs(field_ratio / series_formula - 1) < 1e-12
oxide_field = F_high * fields[1] / fields[0]
density = (hop * 1e-7)**-3
spacing_1e20 = 1e20**(-1 / 3) * 1e7

print(f"temperature: {temperature:.0f} K")
print(f"thermal energy kT: {kT:.5f} eV")
print(f"given slope: {slope_cm_MV:.2f} cm/MV")
print(f"hop length, high-field midway model: {hop:.3f} nm")
print(f"same hop length: {hop * 1e-7:.3e} cm")
print(f"hop length if full eFa lowers barrier: {hop / 2:.3f} nm")
for field in (F_low, F_mid, F_high):
    print(f"at field {field / MV_CM:.2f} MV/cm:")
    print(f"  energy drop eFa: {field * hop:.4f} eV")
    print(f"  slope times field: {slope * field:.3f} (no unit)")
    print(f"  hop length with back hops: {finite_field_hop(field):.3f} nm")
print(f"simulated current ratio over window: {current_ratio:.3f}")
print(f"hop length from those two currents: {two_point_hop:.3f} nm")
print(f"lattice barrier: {barrier:.2f} eV")
print(f"reorganization energy: {reorganization:.2f} eV")
print("the next values are at the middle field")
print(f"crossing position: {crossing_barrier(F_mid * hop)[1]:.3f} of path")
print(f"lattice-model slope: {lattice_slope(F_mid, hop) * MV_CM:.3f} cm/MV")
print(f"hop length, lattice model: {lattice_hop:.3f} nm")
print(f"rigid barrier, tunnelling factor: {tunnel_factor:.2e}")
print(f"rigid barrier, climbing factor: {climb_factor:.2e}")
print(f"trap depth: {trap_depth:.2f} eV")
print(f"tunnelling mass: {mass_ratio:.2f} electron masses")
print(f"wave decay constant: {decay:.3f} 1/nm")
print(f"longer-hop current, exponential tail: {100 * long_fraction:.1f} %")
print(f"slope with longer hops, same tail: {many_slope * MV_CM:.3f} cm/MV")
print(f"hop-length change for 10 K error: {hop * 10 / temperature:.3f} nm")
print(f"trap density for cubic spacing: {density:.2e} cm^-3")
print(f"cubic spacing at 1e20 cm^-3: {spacing_1e20:.2f} nm")
print(f"high-k thickness: {t_high:.1f} nm, permittivity {eps_high:.1f}")
print(f"SiO2 thickness: {t_ox:.1f} nm, permittivity {eps_ox:.1f}")
print(f"SiO2 field at top of window: {oxide_field / MV_CM:.2f} MV/cm")
print(f"high-k field / average field: {field_ratio:.3f}")
print(f"hop if slope used average field: {hop / field_ratio:.3f} nm")
print("finished without a failed check")
```

It prints:

```
temperature: 300 K
thermal energy kT: 0.02585 eV
given slope: 1.93 cm/MV
hop length, high-field midway model: 0.998 nm
same hop length: 9.979e-08 cm
hop length if full eFa lowers barrier: 0.499 nm
at field 1.50 MV/cm:
  energy drop eFa: 0.1497 eV
  slope times field: 2.895 (no unit)
  hop length with back hops: 0.992 nm
at field 1.75 MV/cm:
  energy drop eFa: 0.1746 eV
  slope times field: 3.377 (no unit)
  hop length with back hops: 0.996 nm
at field 2.00 MV/cm:
  energy drop eFa: 0.1996 eV
  slope times field: 3.860 (no unit)
  hop length with back hops: 0.997 nm
simulated current ratio over window: 2.632
hop length from those two currents: 1.001 nm
lattice barrier: 0.50 eV
reorganization energy: 2.00 eV
the next values are at the middle field
crossing position: 0.456 of path
lattice-model slope: 1.766 cm/MV
hop length, lattice model: 1.103 nm
rigid barrier, tunnelling factor: 1.89e-01
rigid barrier, climbing factor: 1.17e-07
trap depth: 1.50 eV
tunnelling mass: 0.20 electron masses
wave decay constant: 2.806 1/nm
longer-hop current, exponential tail: 13.1 %
slope with longer hops, same tail: 1.963 cm/MV
hop-length change for 10 K error: 0.033 nm
trap density for cubic spacing: 1.01e+21 cm^-3
cubic spacing at 1e20 cm^-3: 2.15 nm
high-k thickness: 5.0 nm, permittivity 20.0
SiO2 thickness: 1.0 nm, permittivity 3.9
SiO2 field at top of window: 10.26 MV/cm
high-k field / average field: 0.592
hop if slope used average field: 1.684 nm
finished without a failed check
```
